# The Kinetic Stress Tensor from Strained Plane-Wave Vectors: test program

```python
# Result under test: for a plane-wave crystal calculation, the kinetic stress is
#   sigma_ab = -(hbar^2/(m*Omega)) * sum f |c|^2 q_a q_b ,   q = k + G,
# obtained by straining the reciprocal vectors at fixed coefficients c.
# Omega: cell volume; f: occupation times k weight; sigma = (1/Omega) dE/d(strain),
# so tension is positive. Example: rock-salt MgO, LDA, GTH pseudopotentials.
# Internal units are hartree and bohr; printed units are eV, angstrom and GPa.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.special import erfc
from pyscf.dft import libxc
from pyscf.pbc import gto as pbcgto

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
GPA = sc.e / 1e-30 / 1e9                      # one eV/angstrom^3 in GPa
HBAR2_M = sc.hbar**2 / sc.m_e / sc.e * 1e20   # eV angstrom^2

A_LATT = 4.2                                  # angstrom, rough typical value
CELL0 = A_LATT / BOHR / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
MESH = 30
POINTS = np.indices((MESH,) * 3).reshape(3, -1).T
FREQ = (POINTS + MESH // 2) % MESH - MESH // 2
TAU = np.array([[0., 0, 0], [.5, .5, .5]])    # Mg and O, reduced coordinates
CHARGE = np.array([2, 6])


def load_gth(symbol, valence):
    """Pseudopotential with the wanted number of valence electrons."""
    for name in (f"gth-pade-q{valence}", "gth-pade"):
        try:
            box = pbcgto.M(a=np.eye(3) * 8, atom=f"{symbol} 0 0 0", pseudo=name,
                           basis={symbol: [[0, [1.0, 1.0]]]}, verbose=0)
            entry = next(iter(box._pseudo.values()))
        except Exception:
            continue
        if sum(entry[0]) == valence:
            return entry
    raise RuntimeError("pseudopotential not found for " + symbol)


PSEUDO = [load_gth("Mg", 2), load_gth("O", 6)]

# Tetragonal point group: kept by a stretch along z; it joins the four L points.
ROTATIONS = [np.eye(3)[list(p)] * np.array(s)
             for p in itertools.permutations(range(3)) if p[2] == 2
             for s in itertools.product((1, -1), repeat=3)]
MAPS = []
for rot in ROTATIONS:
    image = np.rint(CELL0 @ rot.T @ np.linalg.inv(CELL0)).astype(int)
    MAPS.append(np.ravel_multi_index(((POINTS @ image) % MESH).T, (MESH,) * 3))


def lattice(strain):
    cell = CELL0 @ (np.eye(3) + strain).T
    return cell, 2 * np.pi * np.linalg.inv(cell).T, abs(np.linalg.det(cell))


def ewald(strain, eta=0.7):
    """Ion-ion energy with a neutralising background."""
    cell, recip, vol = lattice(strain)
    ints = np.array(list(itertools.product(range(-6, 7), repeat=3)))
    total = 0.0
    for i in range(2):
        for j in range(2):
            d = np.linalg.norm((ints + TAU[j] - TAU[i]) @ cell, axis=1)
            d = d[d > 1e-8]
            total += 0.5 * CHARGE[i] * CHARGE[j] * np.sum(erfc(eta * d) / d)
    ints = ints[np.any(ints != 0, axis=1)]
    g2 = np.sum((ints @ recip)**2, axis=1)
    s = np.cos(2 * np.pi * ints @ TAU.T) @ CHARGE
    total += 2 * np.pi / vol * np.sum(s**2 / g2 * np.exp(-g2 / (4 * eta**2)))
    total -= eta / np.sqrt(np.pi) * np.sum(CHARGE**2)
    return total - np.pi / (2 * vol * eta**2) * CHARGE.sum()**2


def fields(strain, charge):
    """Local potential in reciprocal space and its energy.
    charge is density times cell volume on the mesh (flat array)."""
    _, recip, vol = lattice(strain)
    g2 = np.sum((FREQ @ recip)**2, axis=1)
    zero = g2 < 1e-12
    safe = np.where(zero, 1.0, g2)
    coulomb = np.where(zero, 0.0, 4 * np.pi / safe)
    vloc = np.zeros(len(g2))
    for tau, z, pp in zip(TAU, CHARGE, PSEUDO):
        r, coef = pp[1], pp[3]
        x2 = g2 * r * r
        poly = [1.0, 3 - x2, 15 - 10 * x2 + x2**2,
                105 - 105 * x2 + 21 * x2**2 - x2**3]
        short = sum(c * p for c, p in zip(coef, poly))
        v = np.exp(-x2 / 2) * (np.sqrt(8 * np.pi**3) * r**3 * short - z * coulomb)
        v = v + np.where(zero, 2 * np.pi * z * r * r, 0.0)
        vloc += v * np.cos(2 * np.pi * FREQ @ tau) / vol
    rho = charge / vol
    rho_g = np.fft.fftn(rho.reshape((MESH,) * 3)).ravel() / MESH**3
    exc, vxc = libxc.eval_xc("lda,vwn", np.maximum(rho, 1e-12), spin=0, deriv=1)[:2]
    vxc_g = np.fft.fftn(np.ravel(vxc[0]).reshape((MESH,) * 3)).ravel() / MESH**3
    energy = vol * np.sum((rho_g.conj() * (vloc + 0.5 * coulomb * rho_g)).real)
    energy += vol * np.mean(rho * np.ravel(exc))
    return (vloc + coulomb * rho_g + vxc_g).real, energy


def projectors(q, n, vol):
    """Nonlocal pseudopotential as a list of (projector columns, strengths)."""
    q2 = np.sum(q * q, axis=1)
    out = []
    for atom, pp in enumerate(PSEUDO):
        phase = np.cos(np.pi * n.sum(axis=1)) if atom else np.ones(len(n))
        for l, (r, count, h) in enumerate(pp[5:]):
            if count == 0:
                continue
            assert count <= 2 and l <= 1
            x2 = q2 * r * r
            front = phase * np.pi**1.25 * np.exp(-x2 / 2) / np.sqrt(vol)
            if l == 0:
                radial = [4 * np.sqrt(2), 8 * np.sqrt(2 / 15) * (3 - x2)]
                angular = [np.full(len(q), np.sqrt(1 / (4 * np.pi)))]
            else:
                radial = [8 / np.sqrt(3), 16 / np.sqrt(105) * (5 - x2)]
                angular = list(np.sqrt(3 / (4 * np.pi)) * q.T)
            for y in angular:
                cols = [front * r**(l + 1.5) * f * y for f in radial[:count]]
                out.append((np.array(cols).T, np.array(h, float)))
    return out


def cell_charge(states):
    total = np.zeros(MESH**3)
    for weight, _, n, c in states:
        for band in c.T:
            box = np.zeros((MESH,) * 3)
            box[tuple((n % MESH).T)] = band
            total += 2 * weight * np.abs(np.fft.ifftn(box).ravel() * MESH**3)**2
    return np.mean([total[m] for m in MAPS], axis=0)


def kinetic(strain, states):
    recip = lattice(strain)[1]
    return sum(w * np.sum(c**2 * np.sum(((k + n) @ recip)**2, axis=1)[:, None])
               for w, k, n, c in states)


def total_energy(strain, states):
    """Whole energy functional for given coefficients in the strained cell."""
    _, recip, vol = lattice(strain)
    energy = kinetic(strain, states) + ewald(strain)
    energy += fields(strain, cell_charge(states))[1]
    for w, k, n, c in states:
        for p, h in projectors((k + n) @ recip, n, vol):
            b = p.T @ c
            energy += 2 * w * np.sum(b * (h @ b))
    return energy


def solve(strain, kpoints, cutoff, charge, tol):
    """Self-consistent solution; the plane-wave set is that of the unstrained cell."""
    _, recip, vol = lattice(strain)
    recip0 = lattice(np.zeros((3, 3)))[1]
    ints = np.array(list(itertools.product(range(-10, 11), repeat=3)))
    fixed = []
    for w, k in kpoints:
        k = np.array(k)
        n = ints[np.sum(((k + ints) @ recip0)**2, axis=1) / 2 < cutoff]
        assert np.ptp(n, axis=0).max() < MESH / 2
        d = [(n[:, None, i] - n[None, :, i]) % MESH for i in range(3)]
        q = (k + n) @ recip
        ham = np.diag(np.sum(q * q, axis=1) / 2)
        for p, h in projectors(q, n, vol):
            ham += p @ h @ p.T
        fixed.append((w, k, n, (d[0] * MESH + d[1]) * MESH + d[2], ham))
    inputs, residuals = [], []
    for _ in range(40):
        potential = fields(strain, charge)[0]
        states, levels = [], []
        for w, k, n, index, ham in fixed:
            e, v = eigh(ham + potential[index], subset_by_index=[0, 4],
                        overwrite_a=True, check_finite=False)
            states.append((w, k, n, v[:, :4]))
            levels.append(e)
        res = cell_charge(states) - charge
        if np.mean(np.abs(res)) < tol:
            return states, np.array(levels)
        inputs, residuals = (inputs + [charge])[-7:], (residuals + [res])[-7:]
        step_in, step_res = charge, res
        if len(inputs) > 1:
            df = np.array([res - r for r in residuals[:-1]]).T
            dx = np.array([charge - x for x in inputs[:-1]]).T
            g = np.linalg.lstsq(df, res, rcond=None)[0]
            step_in, step_res = charge - dx @ g, res - df @ g
        charge = step_in + 0.6 * step_res
    raise RuntimeError("self-consistency not reached")


def moment(states, bands=slice(None)):
    """Sum of f |c|^2 q_a q_b in the unstrained cell, bohr^-2."""
    recip = lattice(np.zeros((3, 3)))[1]
    total = np.zeros((3, 3))
    for w, k, n, c in states:
        q = (k + n) @ recip
        total += (q * (2 * w * np.sum(c[:, bands]**2, axis=1))[:, None]).T @ q
    return total


def star_average(tensor):
    return np.mean([r @ tensor @ r.T for r in ROTATIONS], axis=0)


def slope(function, direction, h=0.002):
    """Fourth-order central difference along a strain direction."""
    f = [function(s * h * direction) for s in (-2, -1, 1, 2)]
    return (f[0] - 8 * f[1] + 8 * f[2] - f[3]) / (12 * h)


NONE = np.zeros((3, 3))
STRETCH = np.diag([0., 0, 1])
VOL = lattice(NONE)[2]
TO_STRESS = HARTREE / (VOL * BOHR**3)         # hartree per cell -> eV/angstrom^3
L_POINT = [(1.0, (.5, .5, .5))]
DENSER = [(1 / 8, (0., 0, 0)), (1 / 8, (.5, .5, 0)),
          (2 / 8, (0, .5, .5)), (4 / 8, (.5, .5, .5))]
CUT, CUT_HIGH, H = 25.0, 35.0, 0.002

# The ion-ion energy must not depend on the splitting parameter.
assert abs(ewald(NONE, 0.6) - ewald(NONE, 0.8)) < 1e-7

# Starting density: eight electrons in a Gaussian on oxygen.
g2_start = np.sum((FREQ @ lattice(NONE)[1])**2, axis=1)
start = 8 * np.exp(-0.4 * g2_start) * np.cos(np.pi * FREQ.sum(axis=1))
start = (np.fft.ifftn(start.reshape((MESH,) * 3)) * MESH**3).real.ravel()

base, _ = solve(NONE, L_POINT, CUT, start, 1e-6)
rho0 = cell_charge(base)
raw = moment(base)
tensor = star_average(raw)

# All nine strain derivatives of the kinetic energy at fixed coefficients.
worst = 0.0
for a in range(3):
    for b in range(3):
        unit = np.zeros((3, 3))
        unit[a, b] = 1.0
        numeric = slope(lambda s: kinetic(s, base), unit)
        worst = max(worst, abs(numeric + raw[a, b]))
assert worst < 1e-6

# Cubic crystal: the star-averaged tensor must be isotropic.
assert np.allclose(tensor, np.eye(3) * tensor[2, 2], atol=1e-4)

# Separately converged strained crystals against fixed coefficients.
plus, _ = solve(H * STRETCH, L_POINT, CUT, rho0, 1e-6)
minus, _ = solve(-H * STRETCH, L_POINT, CUT, rho0, 1e-6)
e_plus, e_minus = total_energy(H * STRETCH, plus), total_energy(-H * STRETCH, minus)
e_zero = total_energy(NONE, base)
relaxed_total = (e_plus - e_minus) / (2 * H)
fixed_total = slope(lambda s: total_energy(s, base), STRETCH)
# tolerance: the two-point difference has an error of order H^2 times E'''/6
assert abs(relaxed_total - fixed_total) < 3e-4
relaxed_kin = (kinetic(H * STRETCH, plus) - kinetic(-H * STRETCH, minus)) / (2 * H)
assert abs(relaxed_kin + tensor[2, 2]) > 1.0
stretch_change = 0.01 * (e_plus + e_minus - 2 * e_zero) / H**2

# Shifts at one higher cutoff and with one denser k sampling. They do not bound the
# error: with L sampling the total stress falls on to about 15 GPa at 3265 eV.
high, _ = solve(NONE, L_POINT, CUT_HIGH, rho0, 1e-4)
dense, levels = solve(NONE, DENSER, CUT, rho0, 1e-4)
high_total = slope(lambda s: total_energy(s, high), STRETCH)
dense_total = slope(lambda s: total_energy(s, dense), STRETCH)
gap = (levels[:, 4].min() - levels[:, 3].max()) * HARTREE
kt = sc.k * 300 / sc.e

sigma = -tensor[2, 2] * TO_STRESS
low_band = star_average(moment(base, slice(0, 1)))[2, 2] / BOHR**2
upper = star_average(moment(base, slice(1, 4)))[2, 2] / BOHR**2
vol_a = VOL * BOHR**3
by_hand = -HBAR2_M / vol_a * (low_band + upper)
assert abs(by_hand / sigma - 1) < 1e-6

print(f"MgO lattice constant (rough input): {A_LATT:.2f} angstrom")
print(f"cell volume: {vol_a:.4f} angstrom^3")
print(f"plane-wave cutoff, main run: {CUT * HARTREE:.1f} eV")
print(f"plane waves at L, main run: {len(base[0][2])}")
print(f"hbar^2/m: {HBAR2_M:.5f} eV angstrom^2")
print(f"moment sum zz, lowest band: {low_band:.4f} angstrom^-2")
print(f"moment sum zz, upper three bands: {upper:.4f} angstrom^-2")
print(f"moment sum zz, all bands: {low_band + upper:.4f} angstrom^-2")
print(f"moment xy at the single L point: {raw[0, 1] / BOHR**2:.4f} angstrom^-2")
print(f"kinetic energy per cell: {kinetic(NONE, base) * HARTREE:.3f} eV")
print(f"kinetic stress zz: {sigma:.4f} eV/angstrom^3 = {sigma * GPA:.1f} GPa")
print(f"kinetic stress xx: {-tensor[0, 0] * TO_STRESS:.4f} eV/angstrom^3")
print(f"largest error of nine kinetic slopes: {worst * HARTREE:.1e} eV")
print(f"strain step of converged runs: {H:.3f}")
print(f"kinetic slope, fixed coefficients: {-tensor[2, 2] * HARTREE:.3f} eV")
print(f"kinetic slope, relaxed coefficients: {relaxed_kin * HARTREE:.2f} eV")
print(f"total slope, fixed coefficients: {fixed_total * HARTREE:.4f} eV")
print(f"total slope, relaxed coefficients: {relaxed_total * HARTREE:.4f} eV")
print(f"non-kinetic stress zz: {fixed_total * TO_STRESS - sigma:.4f} eV/angstrom^3")
print(f"total stress zz: {fixed_total * TO_STRESS:.4f} eV/angstrom^3"
      f" = {fixed_total * TO_STRESS * GPA:.1f} GPa")
print(f"stress change for 1% stretch: {stretch_change * TO_STRESS * GPA:.2f} GPa")
print(f"higher cutoff: {CUT_HIGH * HARTREE:.1f} eV")
print(f"kinetic stress zz, higher cutoff: "
      f"{-star_average(moment(high))[2, 2] * TO_STRESS:.4f} eV/angstrom^3")
print(f"total stress zz, higher cutoff: {high_total * TO_STRESS * GPA:.1f} GPa")
print(f"kinetic stress zz, Gamma+X+L sampling: "
      f"{-star_average(moment(dense))[2, 2] * TO_STRESS:.4f} eV/angstrom^3")
print(f"total stress zz, Gamma+X+L sampling: {dense_total * TO_STRESS * GPA:.1f} GPa")
print(f"smallest LDA gap among Gamma, X, L: {gap:.2f} eV")
print(f"thermal energy at 300 K: {kt:.5f} eV")
print(f"thermal carrier factor exp(-gap/2kT): {np.exp(-gap / (2 * kt)):.1e}")
print("OK")
```

Running it gives:

```
MgO lattice constant (rough input): 4.20 angstrom
cell volume: 18.5220 angstrom^3
plane-wave cutoff, main run: 680.3 eV
plane waves at L, main run: 754
hbar^2/m: 7.61996 eV angstrom^2
moment sum zz, lowest band: 3.3905 angstrom^-2
moment sum zz, upper three bands: 24.2262 angstrom^-2
moment sum zz, all bands: 27.6167 angstrom^-2
moment xy at the single L point: -2.0988 angstrom^-2
kinetic energy per cell: 315.657 eV
kinetic stress zz: -11.3615 eV/angstrom^3 = -1820.3 GPa
kinetic stress xx: -11.3615 eV/angstrom^3
largest error of nine kinetic slopes: 4.0e-08 eV
strain step of converged runs: 0.002
kinetic slope, fixed coefficients: -210.438 eV
kinetic slope, relaxed coefficients: -92.36 eV
total slope, fixed coefficients: 16.3394 eV
total slope, relaxed coefficients: 16.3393 eV
non-kinetic stress zz: 12.2437 eV/angstrom^3
total stress zz: 0.8822 eV/angstrom^3 = 141.3 GPa
stress change for 1% stretch: 2.36 GPa
higher cutoff: 952.4 eV
kinetic stress zz, higher cutoff: -12.1045 eV/angstrom^3
total stress zz, higher cutoff: 101.8 GPa
kinetic stress zz, Gamma+X+L sampling: -11.3640 eV/angstrom^3
total stress zz, Gamma+X+L sampling: 133.3 GPa
smallest LDA gap among Gamma, X, L: 4.10 eV
thermal energy at 300 K: 0.02585 eV
thermal carrier factor exp(-gap/2kT): 3.6e-35
OK
```
